# Valence-Band Separations and Polarized Optical Strengths of GaN in the Quasicubic Model: test program

```python
"""Zone-centre valence bands of wurtzite GaN in the quasicubic model.

Result under test: for H = c Lz^2 + (2 s/3) L.S on p orbitals with spin,
    E_A - E_B = m - q,   E_A - E_C = m + q,
    m = (c + s)/2,       q = sqrt(m^2 - 2 c s/3).
c: crystal-field splitting, s: spin-orbit splitting (both in meV).
A: pair with |Jz| = 3/2.  B, C: upper and lower pair with |Jz| = 1/2.
w: weight of the orbital along the c axis (Lz = 0) in band B.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

# Angular momentum in the Cartesian orbital basis X, Y, Z; spin 1/2.
orbital = [np.array([[-1j * int(sp.LeviCivita(k, i, j)) for j in range(3)]
                     for i in range(3)]) for k in range(3)]
spin = [np.array([[0, 1], [1, 0]]) / 2,
        np.array([[0, -1j], [1j, 0]]) / 2,
        np.array([[1, 0], [0, -1]]) / 2]
L = [np.kron(a, np.eye(2)) for a in orbital]
S = [np.kron(np.eye(3), a) for a in spin]
Jz = L[2] + S[2]
stretched = np.kron(np.array([1, 1j, 0]) / np.sqrt(2), np.array([1, 0]))


def hamiltonian(c, s, transverse=1.0):
    """transverse scales the x and y parts of the spin-orbit coupling."""
    coupling = L[2] @ S[2] + transverse * (L[0] @ S[0] + L[1] @ S[1])
    return c * L[2] @ L[2] + 2 * s / 3 * coupling


def separations_by_diagonalization(c, s, transverse=1.0):
    H = hamiltonian(c, s, transverse)
    energy_a = np.vdot(stretched, H @ stretched).real
    assert np.allclose(H @ stretched, energy_a * stretched, atol=1e-10)
    values = np.linalg.eigvalsh(H)
    order = np.argsort(abs(values - energy_a))
    rest = np.sort(values[order[2:]])[::-1]
    return np.array([energy_a - rest[0], energy_a - rest[2]])


def separations_closed(c, s):
    m = (c + s) / 2
    q = np.sqrt(m**2 - 2 * c * s / 3)
    return np.array([m - q, m + q])


def weight_closed(c, s):
    d = c - s / 3
    return (1 - d / np.sqrt(d**2 + 8 * s**2 / 9)) / 2


def orbital_shares(c, s):
    """Rows X, Y, Z; columns A, B, C; each row sums to one."""
    vectors = np.linalg.eigh(hamiltonian(c, s))[1]
    weights = (abs(vectors)**2).reshape(3, 2, 6).sum(axis=1)
    return np.array([weights[:, 4:6].sum(axis=1),
                     weights[:, 2:4].sum(axis=1),
                     weights[:, 0:2].sum(axis=1)]).T / 2


# Symbolic characteristic polynomial of the full matrix, rebuilt from its
# coefficients so that both sides use the same energy symbol.
cs, ss, E = sp.symbols("c s E", real=True)
Ls = [sp.Matrix(3, 3, lambda i, j, k=k: -sp.I * sp.LeviCivita(k, i, j))
      for k in range(3)]
half = sp.Rational(1, 2)
Ss = [sp.Matrix([[0, half], [half, 0]]),
      sp.Matrix([[0, -sp.I * half], [sp.I * half, 0]]),
      sp.Matrix([[half, 0], [0, -half]])]
Hs = sp.kronecker_product(cs * Ls[2] * Ls[2], sp.eye(2))
for k in range(3):
    Hs += 2 * ss / 3 * sp.kronecker_product(Ls[k], Ss[k])
coefficients = Hs.applyfunc(sp.expand).charpoly().all_coeffs()
assert len(coefficients) == 7
polynomial = sum(a * E**(6 - n) for n, a in enumerate(coefficients))
expected = ((E - cs - ss / 3)
            * (E**2 - (cs - ss / 3) * E - 2 * ss**2 / 9))**2
assert sp.expand(polynomial - expected) == 0

# Closed form against diagonalization, for parameters of both signs.
rng = np.random.default_rng(4)
for c, s in rng.uniform(-40, 40, (200, 2)):
    assert np.allclose(separations_by_diagonalization(c, s),
                       separations_closed(c, s), atol=1e-8)

# Limits that fix the meaning of the two parameters.
cubic = np.linalg.eigvalsh(hamiltonian(0, 17))
assert np.allclose(cubic - cubic[0], [0, 0, 17, 17, 17, 17])
spinless = np.linalg.eigvalsh(hamiltonian(10, 0))
assert np.allclose(spinless - spinless[0], [0, 0, 10, 10, 10, 10])

# The GaN case.
c0, s0 = 10.0, 17.0
H0 = hamiltonian(c0, s0)
levels, states = np.linalg.eigh(H0)
assert np.allclose(H0 @ Jz, Jz @ H0)
jz_squared = np.real(np.diag(states.conj().T @ Jz @ Jz @ states))
assert np.allclose(jz_squared, [0.25] * 4 + [2.25] * 2)
ab, ac = separations_by_diagonalization(c0, s0)
assert abs(ab - 5.2) < 0.05 and abs(ac - 21.8) < 0.05

# Two-state block, taken from the full matrix by projection.
lower = np.kron(np.array([1, 1j, 0]) / np.sqrt(2), np.array([0, 1]))
axial = np.kron(np.array([0, 0, 1]), np.array([1, 0]))
block = np.array([[np.vdot(a, H0 @ b) for b in (lower, axial)]
                  for a in (lower, axial)])
assert np.isclose(block[0, 0].real, c0 - s0 / 3)
assert np.isclose(abs(block[0, 1]), np.sqrt(2) * s0 / 3)
assert abs(block[1, 1]) < 1e-12
assert np.allclose(np.linalg.eigvalsh(block), [levels[0], levels[2]])
energy_a = levels[5]
unmixed = energy_a - np.real(np.diag(block))

# A negative crystal field puts a |Jz| = 1/2 pair on top.
reversed_ab = separations_by_diagonalization(-c0, s0)[0]
assert reversed_ab < 0

# Selection rule: <s| d/dx_i |p_j> on a grid is proportional to delta_ij.
axis = np.linspace(-5, 5, 61)
grid = np.meshgrid(axis, axis, axis, indexing="ij")
gauss = np.exp(-sum(g**2 for g in grid) / 2)
momentum = np.array([[np.sum(gauss * np.gradient(g * gauss, axis, axis=i))
                      for g in grid] for i in range(3)])
assert np.allclose(momentum / momentum[0, 0], np.eye(3), atol=1e-8)

# Optical shares from eigenvectors against the closed form.
shares = orbital_shares(c0, s0)
w = weight_closed(c0, s0)
assert np.allclose(shares[2], [0, w, 1 - w])
assert np.allclose(shares[0], [0.5, (1 - w) / 2, w / 2])
assert np.allclose(shares[0], shares[1])

# Exchanged parameters: same separations, different optical shares.
swapped = separations_by_diagonalization(s0, c0)
assert np.allclose(swapped, [ab, ac])
w_swapped = orbital_shares(s0, c0)[2, 1]
assert abs(w_swapped - w) > 0.2

# Sensitivity of the A-B separation by central differences.
step = 1e-3
slope_c = (separations_by_diagonalization(c0 + step, s0)[0]
           - separations_by_diagonalization(c0 - step, s0)[0]) / (2 * step)
slope_s = (separations_by_diagonalization(c0, s0 + step)[0]
           - separations_by_diagonalization(c0, s0 - step)[0]) / (2 * step)
assert abs(slope_c - w) < 1e-6
assert abs(slope_s - w_swapped) < 1e-6

# Wavelengths of the three edges for a rough gap.
gap = 3.5  # eV
hc = const.h * const.c / const.e * 1e9  # eV nm
wave = hc / (gap + np.array([0, ab, ac]) / 1000)

# Neglected effect: biaxial strain (rough elastic and deformation data).
c13, c33 = 100.0, 400.0  # GPa
d3, d4 = 8.0, -4.0  # eV
in_plane = -1.0  # strain in units of 0.001
normal = -2 * c13 / c33 * in_plane
relaxed = minimize_scalar(
    lambda z: 2 * c13 * in_plane * z + c33 * z**2 / 2).x
assert abs(relaxed - normal) < 1e-5
strain_shift = d3 * normal + 2 * d4 * in_plane  # meV
strained = separations_by_diagonalization(c0 + strain_shift, s0)

# Neglected effect: anisotropic spin-orbit coupling.
anisotropic = separations_by_diagonalization(c0, s0, transverse=0.9)

# Neglected effect: unequal exciton binding (rough masses, permittivity).
permittivity, electron_mass = 9.5, 0.2
hole_masses = np.array([1.0, 0.7])
reduced = electron_mass * hole_masses / (electron_mass + hole_masses)
hartree = const.physical_constants["Hartree energy in eV"][0] * 1000
binding = hartree * reduced / (2 * permittivity**2)
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
radius = permittivity / reduced[0] * bohr_nm
for mu, formula in zip(reduced, binding):
    h = 0.01 * permittivity / mu
    r = h * np.arange(1, 2501)
    ground = eigh_tridiagonal(
        1 / (mu * h**2) - 1 / (permittivity * r),
        np.full(r.size - 1, -1 / (2 * mu * h**2)),
        select="i", select_range=(0, 0), eigvals_only=True)[0]
    # The second-order mesh error is below one part in a thousand.
    assert abs(-ground * hartree / formula - 1) < 1e-3
line_ab = ab - (binding[1] - binding[0])

# Neglected effect: device field (1 V/nm = 10 MV/cm).
ionizing_field = binding[0] / 1000 / radius * 10
device_field = 3.0  # MV/cm
piezo = 2.0  # pm/V, film clamped in its plane
field_strain = piezo * 1e-12 * device_field * 1e8
field_shift = d3 * field_strain * 1000  # meV
field_plus = separations_by_diagonalization(c0 + field_shift, s0)[0]
field_minus = separations_by_diagonalization(c0 - field_shift, s0)[0]

# Neglected effect: temperature, with equal densities of states.
kt_cold, kt_room = (const.k * T / const.e * 1000 for T in (10, 300))
holes = np.exp(-np.array([0, ab, ac]) / kt_room)
holes /= holes.sum()

print(f"crystal-field splitting c: {c0:.1f} meV")
print(f"spin-orbit splitting s: {s0:.1f} meV")
print(f"block, upper diagonal: {block[0, 0].real:.3f} meV")
print(f"block, off-diagonal size: {abs(block[0, 1]):.3f} meV")
print(f"level A: {energy_a:.3f} meV")
print(f"level B: {levels[2]:.3f} meV")
print(f"level C: {levels[0]:.3f} meV")
print(f"A-B separation: {ab:.3f} meV")
print(f"A-C separation: {ac:.3f} meV")
print(f"sum of separations: {ab + ac:.3f} meV")
print(f"product of separations: {ab * ac:.2f} meV^2")
print(f"without mixing: {unmixed[0]:.2f}, {unmixed[1]:.2f} meV")
print(f"A-B for c = {-c0:.0f} meV: {reversed_ab:.2f} meV")
print("shares E par c, A B C:", *(f"{x:.3f}" for x in shares[2]))
print("shares E perp c, A B C:", *(f"{x:.3f}" for x in shares[0]))
print(f"c, s exchanged: {swapped[0]:.3f}, {swapped[1]:.3f} meV")
print(f"c, s exchanged, axial weight of B: {w_swapped:.3f}")
print(f"d(A-B)/dc: {slope_c:.3f} meV per meV")
print(f"d(A-B)/ds: {slope_s:.3f} meV per meV")
print(f"rough gap: {gap:.2f} eV")
print(f"A edge wavelength: {wave[0]:.2f} nm")
print(f"B edge shorter by: {wave[0] - wave[1]:.2f} nm")
print(f"C edge shorter by: {wave[0] - wave[2]:.2f} nm")
print(f"rough C13, C33: {c13:.0f}, {c33:.0f} GPa")
print(f"rough D3, D4: {d3:.1f}, {d4:.1f} eV")
print(f"in-plane strain: {in_plane / 10:.2f} %")
print(f"out-of-plane strain: {normal / 10:.3f} %")
print(f"strain change of c: {strain_shift:.1f} meV")
print(f"strained A-B, A-C: {strained[0]:.2f}, {strained[1]:.2f} meV")
print(f"transverse s-o down 10 %, A-B: {anisotropic[0]:.2f} meV")
print(f"transverse s-o down 10 %, A-C: {anisotropic[1]:.2f} meV")
print(f"rough permittivity: {permittivity:.1f} (relative)")
print(f"rough electron mass: {electron_mass:.2f} m_e")
print(f"rough hole masses A, B: {hole_masses[0]}, {hole_masses[1]} m_e")
print(f"exciton binding A, B: {binding[0]:.1f}, {binding[1]:.1f} meV")
print(f"A-B exciton line separation: {line_ab:.1f} meV")
print(f"A exciton radius: {radius:.2f} nm")
print(f"exciton ionizing field: {ionizing_field:.3f} MV/cm")
print(f"device field: {device_field:.1f} MV/cm")
print(f"rough piezoelectric coefficient: {piezo:.1f} pm/V")
print(f"piezoelectric strain: {field_strain * 100:.3f} %")
print(f"field change of c: +/- {field_shift:.1f} meV")
print(f"A-B in field, +/-: {field_plus:.2f}, {field_minus:.2f} meV")
print(f"kT at 10 K, 300 K: {kt_cold:.2f}, {kt_room:.2f} meV")
print("hole shares 300 K, A B C:", *(f"{x:.2f}" for x in holes))
print("no test failed")
```

Printed output:

```
crystal-field splitting c: 10.0 meV
spin-orbit splitting s: 17.0 meV
block, upper diagonal: 4.333 meV
block, off-diagonal size: 8.014 meV
level A: 15.667 meV
level B: 10.468 meV
level C: -6.135 meV
A-B separation: 5.198 meV
A-C separation: 21.802 meV
sum of separations: 27.000 meV
product of separations: 113.33 meV^2
without mixing: 11.33, 15.67 meV
A-B for c = -10 meV: -7.71 meV
shares E par c, A B C: 0.000 0.370 0.630
shares E perp c, A B C: 0.500 0.315 0.185
c, s exchanged: 5.198, 21.802 meV
c, s exchanged, axial weight of B: 0.088
d(A-B)/dc: 0.370 meV per meV
d(A-B)/ds: 0.088 meV per meV
rough gap: 3.50 eV
A edge wavelength: 354.24 nm
B edge shorter by: 0.53 nm
C edge shorter by: 2.19 nm
rough C13, C33: 100, 400 GPa
rough D3, D4: 8.0, -4.0 eV
in-plane strain: -0.10 %
out-of-plane strain: 0.050 %
strain change of c: 12.0 meV
strained A-B, A-C: 8.06, 30.94 meV
transverse s-o down 10 %, A-B: 5.97 meV
transverse s-o down 10 %, A-C: 21.03 meV
rough permittivity: 9.5 (relative)
rough electron mass: 0.20 m_e
rough hole masses A, B: 1.0, 0.7 m_e
exciton binding A, B: 25.1, 23.5 meV
A-B exciton line separation: 6.9 meV
A exciton radius: 3.02 nm
exciton ionizing field: 0.083 MV/cm
device field: 3.0 MV/cm
rough piezoelectric coefficient: 2.0 pm/V
piezoelectric strain: 0.060 %
field change of c: +/- 4.8 meV
A-B in field, +/-: 6.68, 3.08 meV
kT at 10 K, 300 K: 0.86, 25.85 meV
hole shares 300 K, A B C: 0.44 0.36 0.19
no test failed
```
